The meta-GGA indicator α in the density tails of closed-shell atoms

Far outside an atom the electron density falls exponentially, and nearly all of it comes from the highest occupied level, because deeper orbitals decay faster. A meta-GGA functional tries to recognize a region held by one orbital through the indicator α, which vanishes when a single spatial orbital holds all the electrons. This suggests that α tends to zero in the tail of every atom. The step from "one level" to "one orbital" is wrong when the level is degenerate, and neon shows the failure.

**Definitions**

Rydberg atomic units are used (ħ²/2m = 1, e² = 2, lengths in bohr). For orbitals ψ_i with occupations f_i,

n = Σ f_i |ψ_i|²,  τ = Σ f_i |∇ψ_i|²

τ_W = |∇n|²/(4n),  τ_unif = C n^(5/3),  C = (3/5)(3π²)^(2/3) = 5.74247 Ry bohr²

τ_P = τ − τ_W,  α = τ_P/τ_unif,  z = τ_W/τ

In Hartree units each τ is half as large, while α and z are unchanged. For one real orbital n = fψ² and ∇n = 2fψ∇ψ, so τ_W = 4f²ψ²|∇ψ|²/(4fψ²) = τ and α = 0 everywhere. That much of the belief is true.

**The counter-example: neon**

Take first a closed p shell alone, with any radial function R(r). With x_i the Cartesian coordinates, e_i the unit vectors, r̂ the radial unit vector and B = 3/(4π),

ψ_i = √B R x_i/r,  f_i = 2,  i = 1, 2, 3

Since ∇r = r̂, one has ∇(x_i/r) = (e_i − r̂ x_i/r)/r, and

∇ψ_i = √B [R′ (x_i/r) r̂ + (R/r)(e_i − r̂ x_i/r)]

The two terms are orthogonal, because r̂·e_i = x_i/r. The vector e_i − r̂ x_i/r has squared length 1 − 2x_i²/r² + x_i²/r² = 1 − x_i²/r². Summing over i with Σ x_i² = r² gives 1 for the radial factor and 3 − 1 = 2 for the tangential one:

n = 2B R²,  τ = 2B [R′² + 2R²/r²]

The density is spherical, so |∇n| = 4B|RR′| and τ_W = 16B²R²R′²/(8BR²) = 2BR′². The radial parts cancel exactly:

τ_P = 4BR²/r² = 2n/r²  (Ry), which is n/r² in Hartree units

Then α = 2/(C r² n^(2/3)), and an exponentially falling n beats the factor r², so α diverges.

The source of τ_P is visible on the z axis. There ψ_x = ψ_y = 0 and ψ_z carries the whole density, but ∇ψ_x = √B (R/r) e_x does not vanish. The two orbitals with their nodal planes through the point give 2·2·BR²/r² = 2n/r², all of τ_P. Mixing the three orbitals by a fixed rotation changes neither n nor τ. At any point one combination carries all the density, but the combination changes with direction, and τ registers that change.

Real neon also has 1s and 2s shells. The numbers below are for nonrelativistic, spin-unpolarized LDA (Slater exchange, PW92 correlation) solved on a radial grid; the program and its output follow this text. The eigenvalues are ε_2p = −0.99569 Ry (−13.547 eV) and ε_2s = −2.64520 Ry, and with κ = √(−ε) the decay constants are κ_2p = 0.99784 and κ_2s = 1.62641 bohr⁻¹.

r (bohr)   r²τ_P/n (Ry bohr²)   α          z
1          1.4315               0.424      0.682
2          1.8360               1.231      0.836
4          2.0628               13.4       0.926
10         2.0004               2.30×10⁴   0.984
20         2.0000               9.24×10⁹   0.995
30         2.0000               4.32×10¹⁵  0.998

At r = 10 bohr, n = 5.8972×10⁻¹¹ bohr⁻³, so n^(2/3) = 1.5151×10⁻⁷ and

α = 2.0004/(100 × 5.74247 × 1.5151×10⁻⁷) = 2.30×10⁴

Two tests avoid the angular algebra. A Gaussian-basis calculation with Cartesian orbital gradients is required to match r²τ_P/n and α within 1% of the radial values at r = 1 to 4 bohr; at 4 bohr it gives α = 13.376 against 13.365. Cartesian finite differences of the five orbitals give r²τ_P/n = 2.000000 Ry bohr² at 20 bohr, and on the z axis at that distance p_x and p_y supply the share 1.000000 of τ_P.

**The general statement**

Consider a closed-shell atom whose spin-unpolarized orbitals R_a(r)Y_lm come from one local spherical potential, with distinct shell energies. Shell a holds N_a = 2(2l_a+1) electrons. Let a be the highest shell, with angular momentum l, and b the next.

(A) If l > 0, then r²τ_P/n → l(l+1), α diverges exponentially, and z → 1.

(B) If l = 0, then α → 0 when ε_b/ε_a > 25/9, and α diverges when ε_b/ε_a < 25/9. With no shell b, α = 0 identically.

An outer s shell is therefore necessary for α → 0 and not sufficient.

**Proof**

Shell sums. A rotation mixes the 2l+1 functions Y_lm unitarily, so S = Σ_m |Y_lm|² is the same in every direction. Its integral over the sphere is 2l+1, so S = (2l+1)/4π. Let Λ be the Laplacian and ∇_Ω the gradient on the unit sphere, with ΛY_lm = −l(l+1)Y_lm. The product rule gives

Λ(Y*Y) = YΛY* + Y*ΛY + 2|∇_ΩY|² = −2l(l+1)|Y|² + 2|∇_ΩY|²

Summing over m, the left side is ΛS = 0, so

Σ_m |∇_ΩY_lm|² = l(l+1)(2l+1)/4π

The program tests both sums on explicit harmonics for l ≤ 3.

Exact split. The gradient ∇(RY) = R′Y r̂ + (R/r)∇_ΩY has orthogonal parts. With c_a = N_a/4π and n_a = c_aR_a², two electrons per orbital give

n = Σ_a c_aR_a²,  τ = Σ_a c_aR_a′² + Σ_a l_a(l_a+1) n_a/r²

Since n′ = 2Σ c_aR_aR_a′, τ_W = (Σ c_aR_aR_a′)²/n. Multiply the radial part of τ − τ_W by n and write both products as double sums over all shells:

(Σ c_aR_a²)(Σ c_bR_b′²) − (Σ c_aR_aR_a′)² = Σ_ab c_ac_b [R_a²R_b′² − R_aR_a′R_bR_b′]

The terms a = b vanish. The terms (a,b) and (b,a) add to R_a²R_b′² + R_b²R_a′² − 2R_aR_a′R_bR_b′ = (R_aR_b′ − R_bR_a′)². Beyond the last node this equals R_a²R_b²(L_a − L_b)² with L = R′/R, so

τ_P = Σ_a l_a(l_a+1) n_a/r² + Σ_(a<b) n_an_b (L_a − L_b)²/n   (1)

Both sums are non-negative, and (1) holds for any radial functions.

Tails. With u = rR the radial equation is u″ = [κ² + l(l+1)/r² + V]u. Suppose V → −2Q/r. Inserting u = r^p e^(−κr) gives u″/u = κ² − 2κp/r + O(r⁻²), so p = Q/κ and

R ~ r^q e^(−κr),  q = Q/κ − 1,  L = −κ + q/r + O(r⁻²)

An exchange-correlation potential free of self-interaction gives Q = 1 in a neutral atom. In LDA, Q = 0: the nuclear and Hartree terms cancel up to the charge outside r, and the exchange-correlation potential scales as n^(1/3) at low density, so V is exponentially small. Its effect on λ = u′/u follows from λ′ + λ² = κ² + l(l+1)/r² + V. Linearizing about λ ≈ −κ gives δλ′ − 2κδλ = V, whose bounded solution δλ(r) = −∫_r^∞ e^(−2κ(r′−r)) V dr′ is at most max|V|/(2κ) in size. Hence R tends to a multiple of the free decaying solution k_l(κr), with k₀(y) ∝ e^(−y)/y and k₁(y) ∝ e^(−y)(1 + 1/y)/y, and q = −1. For either Q, each lower shell has n_c/n_a ~ e^(−2(κ_c−κ_a)r) times a power of r, and n → n_a.

Case A. Multiply (1) by r²/n. The angular term of the top shell tends to l(l+1). Every other term is bounded by n_c/n of a lower shell times at most a constant multiple of r², because the L are bounded in the tail, and so it vanishes. Then α → l(l+1)/(C r² n^(2/3)) with n^(−2/3) ∝ r^(−4q/3) e^(4κr/3), and

d ln α/dr = 4κ/3 − (2 + 4q/3)/r + O(r⁻²)

which is 4κ/3 − 2/(3r) in LDA. Since n′ → 2nL, τ_W → nL², and

τ_P/τ_W → l(l+1)/(rL)² → l(l+1)/(κr)²

so z = 1/(1 + τ_P/τ_W) → 1. The two indicators do not conflict. With k_F = (3π²n)^(1/3) and s = |∇n|/(2k_Fn), τ_W = k_F²ns² and τ_unif = (3/5)k_F²n, so τ_W/τ_unif = (5/3)s² and

α = (5/3) s² (1/z − 1)

The factor 1/z − 1 falls as r⁻², while s² grows exponentially. The excess τ_P is small against τ_W and large against τ_unif.

Case B. The top shell has no angular term. The slowest remaining terms of (1) are the angular term of b and the pair (a,b), in which n_a/n → 1:

τ_P → n_b [(L_a − L_b)² + l_b(l_b+1)/r²]

The bracket tends to (κ_b − κ_a)² > 0, so α ∝ n_b/n_a^(5/3) at leading order and

d ln α/dr = (10/3)κ_a − 2κ_b + (2q_b − 10q_a/3)/r + O(r⁻²)

with the coefficient of 1/r equal to −2 + 10/3 = 4/3 in LDA. The limit is negative when κ_b/κ_a > 5/3, that is ε_b/ε_a > 25/9 = 2.7778. Exactly at the threshold the power decides, and in LDA α grows as r^(4/3). This completes the proof.

The tail step needs each orbital to decay with its own κ, which a local potential guarantees. A nonlocal operator, as in Hartree–Fock, couples the orbitals, so the threshold in (B) need not carry over, although (1) still holds for closed shells. Open-shell atoms and molecules are not covered.

**Numbers for the three regimes**

For neon, 4κ/3 = 1.33046 bohr⁻¹, and at 30 bohr the two-term slope is 1.33046 − 0.02222 = 1.30824. The computed slope is 1.30968. The gap comes from the factor 1 + 1/(κr) in k₁, whose logarithmic derivative is −1/(r(κr + 1)). It adds (4/3)/(30 × 30.935) = 0.00144 to the slope, and the full k₁ form gives 1.30967. The same factor makes rL = −(κr + 1 + 1/(κr + 1)) = −30.968, so 2/(rL)² = 2.0855×10⁻³, equal to the computed τ_P/τ_W at these digits; the leading form 2/(κr)² = 2.2318×10⁻³ is still 7% above the computed value.

The table shows that r²τ_P/n overshoots 2 and approaches it from above. Dropping 1s from (1) and using n_p = n − n_s,

r²τ_P/n − 2 = (n_s/n) [r² (n_p/n)(L_s − L_p)² − 2]

The bracket is positive once r|L_s − L_p| exceeds about √2. With the asymptotic difference 1.62641 − 0.99784 = 0.62857 bohr⁻¹ this estimate gives √2/0.62857 = 2.25 bohr. It is crude, because the asymptotic difference is not yet reached at such radii; the output, with 1.836 at 2 bohr and 2.043 at 3 bohr, places the crossing between 2 and 3 bohr. Neon in LDA also has ε_2s/ε_2p = 2.6566, below 2.7778, so by the argument of case B the radial term alone would make α grow, at a smaller rate than the angular term does.

Magnesium has an outer 3s shell above 2p, with ε_2p/ε_3s = 9.7948. The limiting slope is (10/3)(0.59240) − 2(1.85401) = −1.7334 bohr⁻¹, and α falls from 1.4×10⁻⁷ at 10 bohr to 4.4×10⁻²² at 30 bohr. An inner p shell does no harm when it lies deep enough.

Zinc has an outer 4s shell, but ε_3d/ε_4s = 1.7904 is below the threshold. The limiting slope is 2.22477 − 1.78612 = +0.43865 bohr⁻¹, and α is 1.6, 1.3×10² and 1.4×10⁴ at 10, 20 and 30 bohr. The growth is not monotonic further in: α drops from 0.87 at 3 bohr to 0.50 at 5 bohr, where the asymptotic form, whose two-term slope is positive at all r, does not yet apply. At 30 bohr the computed slope 0.46658 lies below the two-term value 0.48310 and agrees with the k_l form, 0.46658. For all three atoms the program asserts agreement with the k_l form, built from the eigenvalues alone, within 5×10⁻⁴ bohr⁻¹.

**What published functionals see**

SCAN exchange has the enhancement factor

F_x = [h¹ + f(α)(h⁰ − h¹)] g(s),  g = 1 − exp(−a₁/√s)

with f(0) = 1, f = −d_x exp(c₂ₓ/(1 − α)) for α > 1, and h¹ → 1 + k₁ as s → ∞. The parameters are h⁰ = 1.174, k₁ = 0.065, d_x = 1.24, c₂ₓ = 0.8 and a₁ = 4.9479. Where α → 0, F_x/g → h⁰ = 1.174. Where α → ∞, f → −d_x and

F_x/g → 1.065 − 1.24 × (1.174 − 1.065) = 0.92984

The libxc implementation, evaluated at the s and α found at 20 bohr, returns 0.92984 for neon and 1.17400 for magnesium. At equal n and s, the SCAN exchange energy per electron in a tail with diverging α is 0.792 of the one-orbital value. This concerns the local energy density only, in a region of very small n.

The r²SCAN functional uses ᾱ = τ_P/(τ_unif + ητ_W) with η = 0.001. Dividing by τ_unif gives

ᾱ = α/(1 + (5/3)ηs²)

For neon at 10 bohr, s = 918.84, so (5/3)ηs² = 1407.1 and ᾱ = 2.2993×10⁴/1408.1 = 16.33. While (5/3)ηs² is below 1, ᾱ follows the rise of α. Beyond that it tends to τ_P/(ητ_W) → l(l+1)/(η(rL)²), so it does vanish, but only as r⁻². The values are 11.5, 31.7, 16.3, 4.53 and 2.09 at 4, 6, 10, 20 and 30 bohr. For ᾱ > 2.5, r²SCAN keeps the exponential form of f, so at 10 bohr f = −1.24 exp(−0.8/15.33) = −1.1769 and F_x/g = 1.065 − 1.1769 × 0.109 = 0.9367, which matches the libxc value 0.93671. Extrapolating with the k₁ form, ᾱ falls to 1 near 44 bohr, further out than the last tabulated radius of 30 bohr, where n is already 2.7×10⁻²⁹ bohr⁻³.

What the check program prints

The listing of the program is left out; the values it computed are these.

```
tau_unif coefficient = 5.74247 Ry bohr^2; threshold eps_b/eps_a = 2.7778
Ne: E = -256.45983 Ry, T = 255.47346 Ry
Ne: eps 2p = -0.99569 Ry, eps 2s = -2.64520 Ry, ratio = 2.6566
Ne: kappa 2p = 0.99784, kappa 2s = 1.62641 1/bohr
Mg: E = -398.27058 Ry, T = 397.07964 Ry
Mg: eps 3s = -0.35094 Ry, eps 2p = -3.43736 Ry, ratio = 9.7948
Mg: kappa 3s = 0.59240, kappa 2p = 1.85401 1/bohr
Zn: E = -3553.12295 Ry, T = 3549.38222 Ry
Zn: eps 4s = -0.44547 Ry, eps 3d = -0.79756 Ry, ratio = 1.7904
Zn: kappa 4s = 0.66743, kappa 3d = 0.89306 1/bohr
Ne: eps 2p = -13.547 eV
Ne Gaussian basis: E = -256.45979 Ry, eps 2p = -0.99569 Ry
Ne Gaussian r = 1 bohr: r^2 tauP/n = 1.4315, alpha = 0.4244
Ne Gaussian r = 2 bohr: r^2 tauP/n = 1.8357, alpha = 1.2307
Ne Gaussian r = 3 bohr: r^2 tauP/n = 2.0419, alpha = 4.1138
Ne Gaussian r = 4 bohr: r^2 tauP/n = 2.0638, alpha = 13.3764
Ne Cartesian differences r = 6 bohr: r^2 tauP/n = 2.018707
Ne Cartesian differences r = 10 bohr: r^2 tauP/n = 2.000443
Ne Cartesian differences r = 20 bohr: r^2 tauP/n = 2.000000
Ne z axis r = 20 bohr: r^2 tau(px,py)/n = 2.000000, share of tauP = 1.000000
Ne limit of r^2 tauP/n: 2.00000 Ry bohr^2 = 1.00000 Hartree bohr^2
Ne table: r (bohr), n (bohr^-3), r^2 tauP/n (Ry bohr^2), alpha, z, s, abar
   1 4.5013e-01 1.431493 4.2442e-01 0.68177 7.3863e-01 0.4240
   2 1.6549e-02 1.835972 1.2308e+00 0.83568 1.9380e+00 1.2232
   3 9.4139e-04 2.042533 4.1145e+00 0.89030 4.4761e+00 3.9815
   4 6.8846e-05 2.062795 1.3365e+01 0.92569 9.9952e+00 11.4577
   6 5.2775e-07 2.018707 1.4953e+02 0.96128 4.7195e+01 31.7311
  10 5.8972e-11 2.000443 2.2993e+04 0.98392 9.1884e+02 16.3291
  20 2.8944e-20 2.000000 9.2364e+09 0.99549 1.1057e+06 4.5332
  30 2.6809e-29 2.000000 4.3202e+15 0.99792 1.1149e+09 2.0855
Mg, Zn table: r (bohr), n Mg, alpha Mg, n Zn, alpha Zn (n in bohr^-3)
   3 5.819e-03 1.042e-01 6.463e-03 8.679e-01
   5 5.432e-04 9.837e-04 2.912e-04 4.956e-01
  10 6.718e-07 1.440e-07 1.317e-07 1.617e+00
  20 1.304e-12 8.903e-15 5.451e-14 1.285e+02
  30 4.152e-18 4.433e-22 3.865e-20 1.356e+04
Ne dln(alpha)/dr at 30 bohr: 1.30968, k_l form 1.30967, two-term 1.30824, limit 1.33046 1/bohr
Mg dln(alpha)/dr at 30 bohr: -1.69029, k_l form -1.69025, two-term -1.68892, limit -1.73336 1/bohr
Zn dln(alpha)/dr at 30 bohr: 0.46658, k_l form 0.46658, two-term 0.48310, limit 0.43865 1/bohr
Ne tauP/tauW at 30 bohr: 2.085510e-03, 2/(rL)^2 = 2.085513e-03, 2/(kappa r)^2 = 2.231832e-03
SCAN parameters: h0 = 1.174, k1 = 0.065, dx = 1.24, c2x = 0.8, a1 = 4.9479; r2SCAN eta = 0.001
SCAN Fx/g limits: alpha->0 1.17400, alpha->inf 0.92984, ratio 0.79203
SCAN libxc Fx/g, Ne at 20 bohr: 0.92984 (s = 1.106e+06)
SCAN libxc Fx/g, Mg at 20 bohr: 1.17400 (s = 1.900e+03)
r2SCAN Fx/g, Ne at 10 bohr: libxc 0.93671, from abar 0.93671
r2SCAN Fx/g, Ne at 20 bohr: libxc 0.95723, from abar 0.95723
Ne radius where abar = 1 (k_1 tail form): 43.79 bohr
done: every assertion held
```
